# Which trap depths does a conductance peak between 1 kHz and 1 MHz probe?

**Question**

I am extracting interface traps in a high-k gate stack on n-type GaAs with the conductance method at 300 K. I was told that, for a trap attempt rate of $10^{10}\ \mathrm{s^{-1}}$, peaks between 1 kHz and 1 MHz probe depths of roughly 0.21 to 0.39 eV from the band edge.

I tried to reproduce this by writing the trap time as $\tau=\nu^{-1}e^{d/kT}$ and setting $\omega\tau=1$ at the peak. That gives 0.19 to 0.37 eV. Both ends are too shallow by the same amount, about 18 meV, so I suspect the peak condition, but I can't see what is wrong with it. Also, is the "depth" that of the traps or of the Fermi level, and how far should I trust it?

**Answer**

Your suspicion is right. In your expression $\tau$ is the capture time at the surface, and for a continuous distribution of traps the peak lies at $\omega\tau=1.98$, not at 1. The depth is that of the surface Fermi level, and the responding traps are spread around it.

**One trap level**

Take the semiconductor in depletion, with traps exchanging electrons with the conduction band and holes playing no part. A trap at energy $E$ is filled with probability $f$:

$$\frac{df}{dt}=c\,n_s(1-f)-e\,f,\qquad c=\sigma v .$$

Here $n_s$ is the electron density at the surface, $\sigma$ the capture cross-section, $v$ the thermal velocity and $e$ the emission rate. In equilibrium the two terms cancel, so

$$e=c\,n_s\frac{1-f_0}{f_0},\qquad f_0=\frac{1}{1+e^{(E-E_F)/kT}} ,$$

where any trap degeneracy factor is absorbed into $E$.

Let the surface potential change by a small $\delta\psi\,e^{i\omega t}$. A positive change lowers the bands, so for nondegenerate electrons $\delta n_s=n_s\,q\,\delta\psi/kT$. An interface trap moves with the band edge, which leaves $e$ unchanged. To first order,

$$i\omega\,\delta f=c\,\delta n_s(1-f_0)-(c\,n_s+e)\,\delta f .$$

Define the capture time $\tau=1/(c\,n_s)$. From the equilibrium condition,

$$c\,n_s+e=c\,n_s\left(1+\frac{1-f_0}{f_0}\right)=\frac{1}{\tau f_0}.$$

Solving for $\delta f$ and multiplying numerator and denominator by $\tau f_0$ gives

$$\delta f=\frac{(1-f_0)/\tau}{i\omega+1/(\tau f_0)}\,\frac{q\,\delta\psi}{kT}
=\frac{f_0(1-f_0)}{1+i\omega\tau f_0}\,\frac{q\,\delta\psi}{kT}.$$

The relaxation time is therefore $\tau f_0$, not $\tau$, because emission as well as capture restores equilibrium. A trap at the Fermi level has $f_0=1/2$. Its loss is proportional to

$$\mathrm{Re}\,\frac{i}{1+i\omega\tau/2}=\frac{\omega\tau/2}{1+(\omega\tau/2)^2},$$

which peaks at $\omega\tau=2$. The condition $\omega\tau=1$ is approached by a level several $kT$ below $E_F$, where $f_0\to1$ and emission is negligible. Such a level hardly responds, since its response carries the factor $1-f_0$.

**A continuum of traps**

Let the trap density $D_{it}$, per area and per unit energy in joules, be flat over several $kT$, with one cross-section. The current that charges the traps is $i\omega q D_{it}\int\delta f\,dE$. Dividing by $\delta\psi$ gives the admittance per area:

$$Y=i\omega\,q^2D_{it}\int_{-\infty}^{\infty}\frac{f_0(1-f_0)}{kT}\,\frac{dE}{1+i\omega\tau f_0}.$$

Since $df_0/dE=-f_0(1-f_0)/kT$, and $f_0$ falls from 1 to 0 as $E$ rises, the integral becomes one over $f_0$ from 0 to 1:

$$Y=i\omega\,q^2D_{it}\int_0^1\frac{df_0}{1+i\omega\tau f_0}
=\frac{q^2D_{it}}{\tau}\ln(1+i\omega\tau).$$

The real part of the logarithm is $\tfrac12\ln(1+\omega^2\tau^2)$. With $x=\omega\tau$,

$$\frac{G_p}{\omega}=q^2D_{it}\,\frac{\ln(1+x^2)}{2x}.$$

If $D_{it}$ is given per eV, the prefactor is $qD_{it}$.

At fixed bias, $G_p$ itself is proportional to $\ln(1+\omega^2\tau^2)$ and rises steadily with frequency. The quantity with a peak is $G_p/\omega$. It grows as $x/2$ for small $x$, where the traps follow the signal almost in phase, and falls as $(\ln x)/x$ for large $x$, where most of them cannot follow.

Setting the derivative to zero gives

$$\frac{1}{1+x^2}-\frac{\ln(1+x^2)}{2x^2}=0
\quad\Longrightarrow\quad
\frac{2x^2}{1+x^2}=\ln(1+x^2).$$

To count the solutions, put $s=x^2$. The left side minus the right side starts at zero and has derivative $(1-s)/(1+s)^2$. It rises until $s=1$, then falls without limit, so there is one positive root. Numerically it is $x_p=1.980$, and the peak height is $0.402\,q^2D_{it}$.

As a test, the nonlinear rate equation was integrated in time with $q\,\delta\psi=0.01\,kT$, for traps from $15\,kT$ below to $10\,kT$ above $E_F$. Its peak came out at $\omega\tau=1.9805$, against 1.9803 from the root.

**From capture time to depth**

With $d=E_C-E_F$ at the surface, $n_s=N_Ce^{-d/kT}$, where $N_C$ is the effective density of states. Then

$$\tau=\frac{e^{d/kT}}{\nu},\qquad \nu=\sigma vN_C .$$

Putting $2\pi f\tau=x_p$ and taking the logarithm,

$$\boxed{\,d=kT\ln\frac{x_p\,\nu}{2\pi f}\,}$$

At 300 K, $kT=0.02585$ eV. For $f=1$ kHz,

$$\frac{1.980\times10^{10}}{2\pi\times10^{3}}=3.15\times10^{6},\qquad
d=0.02585\times14.96=0.387\ \mathrm{eV}.$$

For $f=1$ MHz,

$$\frac{1.980\times10^{10}}{2\pi\times10^{6}}=3.15\times10^{3},\qquad
d=0.02585\times8.06=0.208\ \mathrm{eV}.$$

These are the quoted 0.39 and 0.21 eV. Your values were lower by $kT\ln1.98$, which is 18 meV at either frequency. The width of the window is $kT\ln1000=0.179$ eV, whatever the attempt rate.

For flat $D_{it}$ it doesn't matter whether you sweep frequency at fixed bias or bias at fixed frequency, because $G_p/\omega$ depends on the product $\omega\tau$ alone. A bias sweep computed by summing the capture and emission rates over trap energy peaked at 0.3868 and 0.2083 eV, the same as the formula to the digits shown. On p-type material the argument runs from the valence band, with the hole attempt rate.

**Which traps respond?**

At the peak, the traps contributing to the loss have a mean energy 9 meV below $E_F$ and an rms spread of 38 meV. The shift is downward because traps above $E_F$ have small $f_0$, hence a short relaxation time $\tau f_0$, and follow the signal with little loss. As a range of trap energies, the window therefore has edges blurred by more than the 18 meV you were chasing. On a uniform surface the Fermi level itself can be fixed more closely than that, provided the maximum of the broad peak is located well.

**Getting $G_p/\omega$ from the measurement**

The formula applies after the data have been corrected for the oxide capacitance. The measured admittance $Y_m=G_m+i\omega C_m$ is that of $C_{ox}$ in series with $Y_p=G_p+i\omega C_p$, where $C_p$ includes the depletion capacitance. From $1/Y_m=1/(i\omega C_{ox})+1/Y_p$,

$$Y_p=\frac{i\omega C_{ox}\,(G_m+i\omega C_m)}{-G_m+i\omega(C_{ox}-C_m)}.$$

Multiply above and below by the complex conjugate of the denominator. The real part of the numerator is then $\omega^2C_{ox}G_m[(C_{ox}-C_m)+C_m]=\omega^2C_{ox}^2G_m$, so

$$\frac{G_p}{\omega}=\frac{\omega\,C_{ox}^2\,G_m}{G_m^2+\omega^2(C_{ox}-C_m)^2}.$$

Take 8 nm of Al2O3 with permittivity 9, so $C_{ox}=1.00\ \mathrm{\mu F/cm^2}$, and $D_{it}=2\times10^{12}\ \mathrm{eV^{-1}cm^{-2}}$, so $qD_{it}=0.320\ \mathrm{\mu F/cm^2}$. The peak height is $0.402\times0.320=0.129\ \mathrm{\mu F/cm^2}$. If you plot the raw $G_m/\omega$ at the bias whose true peak is at 1 kHz, where the depletion capacitance is $0.168\ \mathrm{\mu F/cm^2}$ for a doping of $10^{17}\ \mathrm{cm^{-3}}$, the peak appears at 1350 Hz, and the formula then returns a depth 8 meV too small.

**How far to trust it on a real GaAs stack**

The parameters here are rough typical ones: electron mass 0.067, doping $10^{17}\ \mathrm{cm^{-3}}$ and a gap of 1.42 eV. With $v=\sqrt{3kT/m}$, your attempt rate then implies $\sigma=5.1\times10^{-16}\ \mathrm{cm^2}$, a plausible size for an interface trap, but real cross-sections vary over orders of magnitude. The main departures, each taken alone, are as follows.

- **Attempt rate.** A value ten times larger moves both edges 60 meV deeper. A single peak frequency cannot reveal this error.
- **Traps inside the oxide.** For a trap 0.2 nm from the interface, behind a 3 eV barrier with tunnelling mass 0.25, capture and emission are slowed. The peak at a given frequency then belongs to a Fermi level 46 meV shallower than the formula says. The shift is proportional to the distance, about 23 meV per 0.1 nm, so a trap at 0.3 nm gives 69 meV, more than a tenfold error in the attempt rate. Traps spread evenly over the first 0.5 nm give about 50 meV and lower the peak factor from 0.402 to about 0.28.
- **Sloping trap density.** If $D_{it}$ rises tenfold per 0.2 eV towards the conduction band, the peak in a frequency sweep moves to $\omega\tau=2.86$. Using 1.98 puts the depth 9 to 10 meV too shallow. In a bias sweep $D_{it}$ at the Fermi level changes along the sweep, and the peak moves the other way, to $\omega\tau=1.59$, so the depth comes out about 6 meV too deep.
- **Uneven surface potential.** An rms fluctuation of 52 mV, treated by averaging $G_p/\omega$ over a Gaussian distribution of surface potential, moves the peak to $\omega\tau=2.43$, worth only 5 meV. If the patches are much wider than the oxide is thick, so that each sits behind its own share of $C_{ox}$, the extracted peak for the example stack at the 1 kHz bias lies near $\omega\tau=1.80$ instead. The sign of this small shift therefore depends on the patch size, while the height changes little between the two cases. It also lowers the peak factor from 0.402 to 0.237, so a $D_{it}$ computed with 0.402 would be about 41% below the true value.

Other effects are small for these numbers. A series resistance of $2\times10^{-3}\ \mathrm{\Omega\,cm^2}$ left uncorrected shifts the 1 MHz result by 0.3 meV. The estimated oxide field is 0.28 MV/cm, far below the several MV/cm at which good Al2O3 roughly breaks down. At the 1 kHz bias the electron capture rate is $3.2\times10^{3}\ \mathrm{s^{-1}}$ and the hole capture rate, with the same cross-section and a hole mass of 0.5, is $3\times10^{-7}\ \mathrm{s^{-1}}$. That safety comes from the wide gap. With the same masses and equal cross-sections, hole capture at the 1 kHz end reaches about 6% of electron capture when the gap is 0.9 eV, and it grows quickly for smaller gaps. How far this moves the peak depends on how fast minority holes are resupplied to the surface: at 0.9 eV it lies at $\omega\tau=1.97$ with no supply and at 2.41 if the hole Fermi level stays fixed. For such materials hole exchange has to be checked even before the Fermi level reaches midgap.

The wide gap has a cost: at 300 K this window doesn't reach midgap, 0.71 eV below the band edge. The electron formula would put a peak there at 3.7 mHz. Heating helps. With a temperature-independent cross-section, $v\propto T^{1/2}$ and $N_C\propto T^{3/2}$ give $\nu\propto T^2$, so $\nu=1.99\times10^{10}\ \mathrm{s^{-1}}$ at 423 K. The same frequencies then cover 0.32 to 0.57 eV, and the electron formula puts midgap, with the gap held at its 300 K value, at 22 Hz. Both midgap frequencies, here and in the output, count electrons only. They show how strongly heating helps but don't predict a measured peak, because holes can no longer be left out there. With equal cross-sections, $v\propto m^{-1/2}$ and a density of states $\propto m^{3/2}$ make the ratio of hole to electron capture rates at midgap equal to the mass ratio, $0.5/0.067\approx7.5$. With holes included, the 300 K midgap peak lies between about 5.6 mHz (no hole supply) and 40 mHz (hole Fermi level fixed).

So I would report the window as "about 0.2 to 0.4 eV below $E_C$, for an assumed attempt rate of $10^{10}\ \mathrm{s^{-1}}$". The second decimal has meaning only if you have measured the attempt rate. The numerical output below gives the individual values.

## Numbers as computed

```
attempt rate at 300 K: 1.0e+10 1/s
kT at 300 K: 0.02585 eV
Nc of GaAs: 4.352e+17 1/cm3
thermal velocity: 4.512e+07 cm/s
inferred cross-section: 5.09e-16 cm2
peak omega*tau, formula: 1.9803
peak omega*tau, time integration: 1.9805
peak omega*tau, single trap at EF: 2.0000
peak Gp/omega over q*Dit: 0.4024
-- f = 1e+03 Hz
log argument x_peak*nu/(2 pi f): 3.1517e+06
capture time at peak: 3.152e-04 s
depth, formula: 0.3868 eV
depth, bias sweep: 0.3868 eV
depth if omega*tau = 1: 0.3692 eV
surface electron density: 1.381e+11 1/cm3
depletion capacitance: 0.168 uF/cm2
-- f = 1e+06 Hz
log argument x_peak*nu/(2 pi f): 3.1517e+03
capture time at peak: 3.152e-07 s
depth, formula: 0.2083 eV
depth, bias sweep: 0.2083 eV
depth if omega*tau = 1: 0.1906 eV
surface electron density: 1.381e+14 1/cm3
depletion capacitance: 0.252 uF/cm2
window width: 0.1786 eV
mean trap energy minus EF: -9.4 meV
rms spread of trap energy: 37.9 meV
oxide capacitance: 0.996 uF/cm2
q*Dit: 0.320 uF/cm2
peak Gp/omega: 0.1289 uF/cm2
raw Gm/omega peak at 1 kHz bias: 1350 Hz
energy equivalent of raw shift: 7.75 meV
series resistance 2e-03 ohm cm2: 0.297 meV
tenfold change of nu: 59.5 meV
potential fluctuation rms: 51.7 mV
fluctuating peak omega*tau: 2.426
fluctuation shift: 5.2 meV
fluctuating peak over q*Dit: 0.2370
Dit decade per 0.2 eV, omega*tau: 2.858
Dit slope shift: 9.5 meV
tunnel decay constant: 4.437 1/nm
trap 0.2 nm in oxide, shift: 45.9 meV
electron, hole capture: 3.17e+03, 3.28e-07 1/s
Fermi-Dirac shift at 1 MHz: -0.0029 meV
oxide field estimate: 0.277 MV/cm
midgap peak frequency at 300 K: 3.72e-03 Hz
midgap peak frequency at 423.15 K: 21.9 Hz
attempt rate at 423.15 K: 1.990e+10 1/s
window at 423.15 K: 0.319 to 0.571 eV
```
